**Lifetime of a deep trap with fast electron and slow hole capture**

The program tests the high-injection lifetime \(1/(C_nN_t)+1/(C_pN_t)\), where \(C_n\) and \(C_p\) are the electron and hole capture coefficients and \(N_t\) is the trap density. It integrates the coupled equations for free electrons, free holes and trap filling, and asserts that the steady lifetimes agree with the formulas in undoped and p-type layers. It also asserts the general rate with thermal emission against a numerically balanced trap occupation. Pulse calculations, with initially empty traps as the only loss, separate the rapid trapping of electrons from the slow loss of holes. After the strong pulse 37 % of the holes are left at 10 µs; light emission with the program's radiative coefficient would leave less than 1 %. For the given trap the output shows a trap-limited lifetime of 10.01 µs at high injection, but 10.1 ns for electrons in weakly excited p-type material. Further lines size light emission, Auger loss, interface loss, degeneracy, an assumed capture barrier and an assumed third charge state. The material values are rough and GaAs-like, and the trap is a model.

## Numerical check

```python
# Result under test: a deep two-state trap at high injection (n = p >> NT) has
# the steady lifetime 1/(CN*NT) + 1/(CP*NT); the slower capture controls it.
# n, p: free electron and hole densities (cm^-3); f: filled fraction of traps
# CN, CP: electron and hole capture coefficients (cm^3/s); NT: traps (cm^-3)
# n1, p1: densities that express thermal emission by detailed balance (cm^-3)
# G: generation rate (cm^-3 s^-1). An empty trap is neutral, a filled one negative.
# Material values are rough, GaAs-like; times are in seconds inside the program.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq
from scipy.special import expit

CN, CP, NT = 1e-7, 1e-10, 1e15
DENSITY = 1e17
TAU_N, TAU_P = 1 / (CN * NT), 1 / (CP * NT)
DU, TU = 1e15, 1e-6          # density and time units used by the integrator


def close(a, b, rel):
    return abs(a - b) <= rel * abs(b)


def evolve(n0, p0, times, G=0.0, cn=CN, cp=CP):
    """Integrate electrons, holes and trap filling, traps empty at the start."""
    a, b, g, traps = cn * DU * TU, cp * DU * TU, G * TU / DU, NT / DU

    def rhs(t, y):
        n, p, f = y
        electron_capture = a * n * (1 - f)
        hole_capture = b * p * f
        return [g - traps * electron_capture, g - traps * hole_capture,
                electron_capture - hole_capture]

    t = np.array(times) / TU
    sol = solve_ivp(rhs, (0, t[-1]), [n0 / DU, p0 / DU, 0.0], method="Radau",
                    t_eval=t, rtol=1e-9, atol=1e-12)
    assert sol.success
    n, p, f = sol.y[0] * DU, sol.y[1] * DU, sol.y[2]
    assert np.all(abs(p - n - NT * f - (p0 - n0)) < 1e-6 * (p + NT))
    return n, p, f


def steady(G, doping=0.0, cn=CN, cp=CP):
    n, p, f = evolve(0.0, doping, [2e-3], G, cn, cp)
    n, p, f = n[0], p[0], f[0]
    assert close(cn * n * NT * (1 - f), G, 1e-5)
    assert close(cp * p * NT * f, G, 1e-5)
    tn, tp = 1 / (cn * NT), 1 / (cp * NT)
    assert close(p / G, tp + tn * p / n, 1e-5)
    assert close(n / G, tn + tp * n / p, 1e-5)
    return n, p, f


def rate_by_balance(n, p, n1, p1):
    """Net rate from the numerically balanced trap filling."""
    def balance(f):
        return ((CN * n + CP * p1) * (1 - f) - (CN * n1 + CP * p) * f)
    f = brentq(balance, 0, 1, xtol=1e-15, rtol=1e-15)
    return NT * CN * (n * (1 - f) - n1 * f)


# General rate with emission, including net generation when np < n1*p1
for n, p, n1, p1 in [(1e17, 1e17, 3e15, 2e16), (2e14, 5e16, 1e15, 4e13),
                     (1e14, 1e14, 1e16, 1e15)]:
    formula = (n * p - n1 * p1) / (TAU_P * (n + n1) + TAU_N * (p + p1))
    assert close(rate_by_balance(n, p, n1, p1), formula, 1e-8)

print("GaAs-like layer, rough material values, model trap")
print(f"CN = {CN:.1e} cm3/s, CP = {CP:.1e} cm3/s, NT = {NT:.1e} cm-3")
print(f"Electron term 1/(CN NT) = {TAU_N*1e9:.2f} ns")
print(f"Hole term 1/(CP NT) = {TAU_P*1e6:.2f} us")
tau_high = DENSITY / rate_by_balance(DENSITY, DENSITY, 0, 0)
assert close(tau_high, TAU_N + TAU_P, 1e-8)
print(f"High-injection lifetime, n=p: {tau_high*1e6:.3f} us")
print(f"Ratio to electron term alone: {tau_high/TAU_N:.0f}")
print(f"Waits at n=p={DENSITY:.0e} cm-3: electron {1e9/(CN*DENSITY):.2f} ns,"
      f" hole {1e9/(CP*DENSITY):.1f} ns")

print("Steady state by time integration, undoped, traps only:")
cases = [("given trap", 1e22, CN, CP), ("CN x 10", 1e22, 10 * CN, CP),
         ("CP x 10", 1e23, CN, 10 * CP), ("CP = CN", 5e24, CN, CN)]
for name, G, cn, cp in cases:
    n, p, f = steady(G, 0.0, cn, cp)
    assert close(p / G, 1 / (cn * NT) + 1 / (cp * NT), 0.01)
    print(f" {name}: G={G:.0e} cm-3/s, n={n:.3e}, p={p:.3e} cm-3")
    print(f"  f={f:.4f}, p/G={p/G*1e6:.4f} us, n/G={n/G*1e6:.4f} us")

# p-type layer: fast minority-electron loss, then saturation of the traps
acceptors = 1e17
print(f"p-type, hole doping {acceptors:.0e} cm-3, traps only:")
print(f" Crossover n = p CP/CN = {acceptors*CP/CN:.1e} cm-3")
print(f" Rate ceiling NT CP p at dark p = {NT*CP*acceptors:.1e} cm-3/s")
ptype_lifetimes = []
for G in (1e20, 5e21, 2e22):
    n, p, f = steady(G, acceptors)
    ptype_lifetimes.append(n / G)
    print(f" G={G:.0e} cm-3/s: n={n:.3e} cm-3, f={f:.4f},"
          f" n/G={n/G*1e9:.1f} ns")
assert close(ptype_lifetimes[0], TAU_N, 0.03)
assert ptype_lifetimes[2] > 100 * ptype_lifetimes[0]

# Strong pulse, traps only: they fill quickly, then hole capture sets the pace
n, p, f = evolve(DENSITY, DENSITY, [1e-9, 1e-5])
assert close(DENSITY - n[0], NT, 0.02) and DENSITY - p[0] < 0.02 * NT
assert close(p[1], DENSITY * np.exp(-1e-5 / TAU_P), 2e-3)
print(f"Strong pulse n=p={DENSITY:.0e} cm-3, empty traps, no other loss:")
print(f" Lost after 1 ns: electrons {DENSITY-n[0]:.3e},"
      f" holes {DENSITY-p[0]:.2e} cm-3")
print(f" Hole fraction left after 10 us: {p[1]/DENSITY:.4f}")

# Weak pulse: disappearance of free electrons is trapping, not recombination
weak = 1e14
vacant = NT - weak
t_e = np.log((weak / NT) * (vacant + weak / np.e) / (weak / np.e)) / (CN * vacant)
n, p, f = evolve(weak, weak, [t_e, 1e-7, 1e-4])
assert close(n[0], weak / np.e, 1e-3)
assert p[1] > 0.998 * weak
assert close(p[2], weak / (1 + CP * weak * 1e-4), 1e-3)
print(f"Weak pulse n=p={weak:.0e} cm-3: electron 1/e time {t_e*1e9:.2f} ns")
print(f" After 100 ns: electrons left {n[1]/weak:.2e}, holes left {p[1]/weak:.5f}")
print(f" Holes left after 100 us: {p[2]/weak:.4f}")

# Competition with light emission and Auger loss
B_RAD, C_AUGER, ESCAPE = 2e-10, 1e-30, 0.1


def radiative_fraction(tau, escape=1.0):
    radiative = escape * B_RAD * DENSITY
    return radiative / (radiative + 1 / tau + C_AUGER * DENSITY**2)


tau_killer = 2 / (CN * NT)
print(f"B={B_RAD:.0e} cm3/s, Auger coefficient={C_AUGER:.0e} cm6/s")
print(f"Radiative lifetime {1e9/(B_RAD*DENSITY):.1f} ns, Auger lifetime"
      f" {1e6/(C_AUGER*DENSITY**2):.0f} us")
print(f"Radiative fraction: given trap {100*radiative_fraction(tau_high):.2f} %,"
      f" CP=CN {100*radiative_fraction(tau_killer):.2f} %")
print(f"Given trap, net photon escape {ESCAPE:.1f}:"
      f" {100*radiative_fraction(tau_high, ESCAPE):.2f} %")

# Thermal emission: depth at which it changes the n = p lifetime by one percent
MASS_E, MASS_H = 0.067, 0.5


def band_density(mass, T):
    return 2e-6 * (mass * const.m_e * const.k * T
                   / (2 * np.pi * const.hbar**2))**1.5


def emission_density(mass, T, depth_eV):
    """Direct integral over parabolic-band states, Boltzmann filling."""
    kT = const.k * T
    states = (2 * mass * const.m_e * kT / const.hbar**2)**1.5 / (2 * np.pi**2)
    integral = quad(lambda x: np.sqrt(x) * np.exp(-x), 0, 60)[0]
    return 1e-6 * states * integral * np.exp(-depth_eV * const.e / kT)


print(f"Masses: electron {MASS_E} m_e, hole {MASS_H} m_e")
for T in (300, 400):
    kT_eV = const.k * T / const.e
    n1_limit, p1_limit = 0.01 * DENSITY, 0.01 * DENSITY * CN / CP
    depth_e = kT_eV * np.log(band_density(MASS_E, T) / n1_limit)
    depth_h = kT_eV * np.log(band_density(MASS_H, T) / p1_limit)
    n1 = emission_density(MASS_E, T, depth_e)
    p1 = emission_density(MASS_H, T, depth_h)
    for pair in ((n1, 0.0), (0.0, p1)):
        changed = DENSITY / rate_by_balance(DENSITY, DENSITY, *pair)
        assert close(changed / tau_high - 1, 0.01, 0.01)
    print(f"1% emission effect at {T} K: {depth_e:.3f} eV from conduction,"
          f" {depth_h:.3f} eV from valence band")


def energy_rise(mass, T):
    """Relative rise of mean kinetic energy caused by Fermi filling."""
    def fermi(power, eta):
        return quad(lambda x: x**power * expit(eta - x), 0, 60, limit=200)[0]
    filling = DENSITY / band_density(mass, T)
    eta = brentq(lambda z: 2 / np.sqrt(np.pi) * fermi(0.5, z) - filling, -15, 5)
    rise = fermi(1.5, eta) / fermi(0.5, eta) / 1.5 - 1
    assert close(rise, filling / 2**2.5, 0.03)
    return rise


print(f"Degeneracy, mean-energy rise at 300 K: electrons"
      f" {100*energy_rise(MASS_E,300):.2f} %, holes {100*energy_rise(MASS_H,300):.2f} %")

# Interface velocity whose loss equals the trap loss in a thin layer
thickness, diffusion = 1e-4, 10.0
velocity = thickness / (2 * tau_high)
x = brentq(lambda z: z * np.tan(z) - velocity * thickness / (2 * diffusion),
           1e-8, 1.0, xtol=1e-14)
assert close(4 * diffusion * x**2 / thickness**2, 1 / tau_high, 1e-3)
print(f"Interface velocity equal to trap loss, {thickness*1e4:.0f} um layer:"
      f" {velocity:.2f} cm/s")

# Assumed activated hole capture, with CP fixed at 300 K
barrier = 0.2
speedup = np.exp(barrier * const.e / const.k * (1 / 300 - 1 / 400))
print(f"Assumed hole barrier {barrier:.1f} eV: CP rises {speedup:.2f} times at 400 K,"
      f" lifetime {(TAU_P/speedup+TAU_N)*1e6:.2f} us")

# A third charge state, reached by a second electron capture, opens a bypass
CN2, CP2 = 1e-9, 1e-7
up1, down1, up2, down2 = np.array([CN, CP, CN2, CP2]) * DENSITY
generator = np.array([[-up1, down1, 0], [up1, -down1 - up2, down2],
                      [1.0, 1.0, 1.0]])
occupation = np.linalg.solve(generator, [0.0, 0.0, 1.0])
bypass_rate = NT * (up1 * occupation[0] + up2 * occupation[1])
tau_bypass = DENSITY / bypass_rate
formula = (1 + CP / CN + CN2 / CP2) / (NT * (CP + CN2))
assert close(tau_bypass, formula, 1e-6)
assert tau_bypass < 0.2 * tau_high
print(f"Assumed third charge state: CN2={CN2:.0e}, CP2={CP2:.0e} cm3/s,"
      f" lifetime {tau_bypass*1e6:.3f} us")
print("PASS")
```

Running it gives:

```
GaAs-like layer, rough material values, model trap
CN = 1.0e-07 cm3/s, CP = 1.0e-10 cm3/s, NT = 1.0e+15 cm-3
Electron term 1/(CN NT) = 10.00 ns
Hole term 1/(CP NT) = 10.00 us
High-injection lifetime, n=p: 10.010 us
Ratio to electron term alone: 1001
Waits at n=p=1e+17 cm-3: electron 0.10 ns, hole 100.0 ns
Steady state by time integration, undoped, traps only:
 given trap: G=1e+22 cm-3/s, n=9.910e+16, p=1.001e+17 cm-3
  f=0.9990, p/G=10.0101 us, n/G=9.9102 us
 CN x 10: G=1e+22 cm-3/s, n=9.901e+16, p=1.000e+17 cm-3
  f=0.9999, p/G=10.0010 us, n/G=9.9010 us
 CP x 10: G=1e+23 cm-3/s, n=1.000e+17, p=1.010e+17 cm-3
  f=0.9900, p/G=1.0101 us, n/G=1.0002 us
 CP = CN: G=5e+24 cm-3/s, n=9.975e+16, p=1.002e+17 cm-3
  f=0.4988, p/G=0.0200 us, n/G=0.0200 us
p-type, hole doping 1e+17 cm-3, traps only:
 Crossover n = p CP/CN = 1.0e+14 cm-3
 Rate ceiling NT CP p at dark p = 1.0e+22 cm-3/s
 G=1e+20 cm-3/s: n=1.010e+12 cm-3, f=0.0100, n/G=10.1 ns
 G=5e+21 cm-3/s: n=9.941e+13 cm-3, f=0.4970, n/G=19.9 ns
 G=2e+22 cm-3/s: n=9.941e+16 cm-3, f=0.9980, n/G=4970.3 ns
Strong pulse n=p=1e+17 cm-3, empty traps, no other loss:
 Lost after 1 ns: electrons 1.008e+15, holes 8.99e+12 cm-3
 Hole fraction left after 10 us: 0.3683
Weak pulse n=p=1e+14 cm-3: electron 1/e time 10.39 ns
 After 100 ns: electrons left 1.11e-04, holes left 0.99911
 Holes left after 100 us: 0.5000
B=2e-10 cm3/s, Auger coefficient=1e-30 cm6/s
Radiative lifetime 50.0 ns, Auger lifetime 100 us
Radiative fraction: given trap 99.45 %, CP=CN 28.57 %
Given trap, net photon escape 0.1: 94.79 %
Masses: electron 0.067 m_e, hole 0.5 m_e
1% emission effect at 300 K: 0.157 eV from conduction, 0.056 eV from valence band
1% emission effect at 400 K: 0.224 eV from conduction, 0.090 eV from valence band
Degeneracy, mean-energy rise at 300 K: electrons 4.04 %, holes 0.20 %
Interface velocity equal to trap loss, 1 um layer: 5.00 cm/s
Assumed hole barrier 0.2 eV: CP rises 6.92 times at 400 K, lifetime 1.46 us
Assumed third charge state: CN2=1e-09, CP2=1e-07 cm3/s, lifetime 0.919 us
PASS
```
